# Spin degeneracy in electron emission from a doublet defect: verification in Python

```python
"""
Result under test: an electron leaves a spin-doublet defect (one electron) and
leaves behind a singlet (empty) defect at the rate
    e = (1/2) * C * Nc * exp(-Delta/kT)
C     : total capture coefficient of the empty defect (electrons of both spins)
Nc    : effective density of states of the band, both spins
Delta : energy from defect level to band edge, spin degeneracy not included
Energies are in eV from the conduction-band edge, densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

q_e = const.e
k_ev = const.k / const.e

# ---- inputs: rough silicon / deep double donor values and round choices ----
T = 300.0
kT = k_ev * T
delta = 0.60            # one-electron level below band edge
delta_second = 0.30     # level of the second electron
C = 1.0e-7              # cm^3/s
m_dos, m_hole, m_light = 1.08, 1.1, 0.19
gap, eps_r = 1.12, 11.7
doping, bending = 1.0e14, 3.0       # cm^-3, V
valley_gap, valley_states = 0.20, 10
alpha_np = 0.5          # nonparabolicity, 1/eV
gap_slope = 0.25e-3     # eV/K, size of the gap shrinkage


def density_of_states(mass, temp):
    """Effective band density of states, both spins, in cm^-3."""
    root = 2 * np.pi * mass * const.m_e * const.k * temp / const.h**2
    return 2 * root**1.5 * 1e-6


Nc = density_of_states(m_dos, T)
Nv = density_of_states(m_hole, T)
mu = -kT * np.log(Nc / doping)


# ---- band density from the Fermi function and the parabolic band ----
def band_density(mu_value):
    mass = m_dos * const.m_e
    pref = (2 * mass)**1.5 / (2 * np.pi**2 * const.hbar**3)
    pref *= (kT * q_e)**1.5 * 1e-6
    integral = quad(lambda x: np.sqrt(x) / (np.exp(x - mu_value / kT) + 1),
                    0, 60, epsabs=0, epsrel=1e-10, limit=300)[0]
    return pref * integral


n = band_density(mu)
assert abs(n / doping - 1) < 1e-5    # Boltzmann limit, error of order n/Nc

# ---- equilibrium charge states from the Fock space of the defect ----
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
a_up = np.kron(lower, np.eye(2))
a_dn = np.kron(sign, lower)
n_up, n_dn = a_up.T @ a_up, a_dn.T @ a_dn
number = n_up + n_dn
repulsion = delta - delta_second
H_defect = -delta * number + repulsion * n_up @ n_dn


def charge_probabilities(mu_value):
    rho = expm(-(H_defect - mu_value * number) / kT)
    weights = np.diag(rho) / np.trace(rho)
    counts = np.rint(np.diag(number)).astype(int)
    return np.array([weights[counts == j].sum() for j in range(3)])


P0, P1, P2 = charge_probabilities(mu)
assert np.isclose(P1 / P0, 2 * np.exp((mu + delta) / kT), rtol=1e-9)

# ---- emission rate: formula against the balance of equilibrium flows ----
e_plain = C * Nc * np.exp(-delta / kT)
e_half = 0.5 * e_plain
e_balance = C * n * P0 / P1
assert np.isclose(e_half, e_balance, rtol=1e-5)
assert not np.isclose(e_plain, e_balance, rtol=0.5)

# two-electron singlet to doublet, and hole emission from the empty defect
e_second = 2 * C * Nc * np.exp(-delta_second / kT)
assert np.isclose(e_second, C * n * P1 / P2, rtol=1e-5)
holes = Nv * np.exp(-(mu + gap) / kT)
hole_emission_per_C = 2 * Nv * np.exp(-(gap - delta) / kT)
assert np.isclose(hole_emission_per_C, holes * P1 / P0, rtol=1e-9)


# ---- kinetics of the three states: empty, spin up, spin down ----
def stationary_ratio(emission):
    cap = C * n / 2
    rates = np.array([[-2 * cap, emission, emission],
                      [cap, -emission, 0.0],
                      [cap, 0.0, -emission]]) / cap
    rates[0] = 1.0       # replace one redundant row by normalization
    p = np.linalg.solve(rates, np.array([1.0, 0.0, 0.0]))
    return (p[1] + p[2]) / p[0]


ratio_half = stationary_ratio(e_half)
ratio_plain = stationary_ratio(e_plain)
assert np.isclose(ratio_half, P1 / P0, rtol=1e-5)
assert np.isclose(ratio_plain, 0.5 * P1 / P0, rtol=1e-5)

# ---- Fermi level at which empty and one-electron states are equally likely --
def log_ratio(mu_value):
    p = charge_probabilities(mu_value)
    return np.log(p[1] / p[0])


mu_half = brentq(log_ratio, -delta - 0.1, -delta + 0.1, xtol=1e-13)
assert abs(mu_half - (-delta - kT * np.log(2))) < 1e-9
assert np.isclose(C * Nc * np.exp(mu_half / kT), e_half, rtol=1e-7)


# ---- golden-rule multiphonon model: emission and capture summed apart ----
def golden_rule_factor(freq_empty, freq_occ, huang_rhys, spin_coupling):
    """Return e/(C Nc exp(-Delta/kT)) and the vibrational partition ratio.
    spin_coupling[d, b]: squared coupling of defect spin d to band spin b."""
    size, keep = 240, 60
    r = freq_occ / freq_empty
    off = np.sqrt(np.arange(1, size) / 2)
    x = np.diag(off, 1) + np.diag(off, -1)
    shifted = x - np.sqrt(2 * huang_rhys) * np.eye(size)
    h_occ = np.diag(np.arange(size) + 0.5)
    h_occ = h_occ + 0.5 * (r**2 * shifted @ shifted - x @ x)
    levels, vectors = np.linalg.eigh(h_occ)
    assert np.allclose(levels[:keep], r * (np.arange(keep) + 0.5), atol=1e-7)
    overlap2 = vectors[:keep, :keep]**2       # [empty level, occupied level]
    E_empty = freq_empty * np.arange(keep)
    E_occ = freq_occ * np.arange(keep)
    p_empty = np.exp(-E_empty / kT)
    p_occ = np.exp(-E_occ / kT)
    z_ratio = p_empty.sum() / p_occ.sum()
    p_empty, p_occ = p_empty / p_empty.sum(), p_occ / p_occ.sum()
    # band density per spin: sqrt(energy); thermal norm by quadrature
    per_spin = kT**1.5 * quad(lambda y: np.sqrt(y) * np.exp(-y), 0, 60)[0]
    both_spins = 2 * per_spin
    emission = capture = 0.0
    for i in range(keep):
        for j in range(keep):
            energy = E_occ[j] - delta - E_empty[i]
            if energy <= 0:
                continue
            dos = np.sqrt(energy)
            for d in range(2):
                for b in range(2):
                    g = spin_coupling[d][b] * overlap2[i, j] * dos
                    emission += 0.5 * p_occ[j] * g
                    capture += p_empty[i] * g * np.exp(-energy / kT)
    capture /= both_spins                     # per unit electron density
    factor = emission / (capture * both_spins * np.exp(-delta / kT))
    return factor, z_ratio


conserving = [[1.0, 0.0], [0.0, 1.0]]
flipping = [[1.0, 0.3], [0.2, 0.7]]
factor_cons, z_same = golden_rule_factor(0.040, 0.040, 6.0, conserving)
factor_flip, _ = golden_rule_factor(0.040, 0.040, 6.0, flipping)
factor_soft, z_soft = golden_rule_factor(0.040, 0.036, 6.0, conserving)
assert abs(factor_cons - 0.5) < 1e-6
assert abs(factor_flip - 0.5) < 1e-6
assert abs(factor_soft - 0.5 * z_soft) < 1e-6
z_closed = (1 - np.exp(-0.036 / kT)) / (1 - np.exp(-0.040 / kT))
assert np.isclose(z_soft, z_closed, rtol=1e-6)


# ---- Arrhenius reading when the level depth falls linearly with T ----
def log_reduced_rate(beta):
    temp = 1 / (k_ev * beta)
    depth = delta - gap_slope * (temp - T)
    rate = 0.5 * C * density_of_states(m_dos, temp) * np.exp(-beta * depth)
    return np.log(rate / temp**1.5)


beta0, step = 1 / kT, 1e-3 / kT
slope = (log_reduced_rate(beta0 + step) - log_reduced_rate(beta0 - step))
E_apparent = -slope / (2 * step)
prefactor_gain = e_half * np.exp(E_apparent / kT) / (0.5 * C * Nc)
assert abs(E_apparent - (delta + gap_slope * T)) < 1e-6
assert np.isclose(prefactor_gain, np.exp(gap_slope / k_ev), rtol=1e-4)

# ---- rough estimates of neglected effects for the example ----
# Coulomb factor: ballistic escape in the easiest direction at the peak field.
# The average over directions is about 1.65; diffusive escape gives about 1.19.
# Tunnelling factor: a one-dimensional WKB integral, dominated by energies so
# close to the band edge that WKB fails there. The exact Airy density of states
# gives an effect below 1 percent.
eps = eps_r * const.epsilon_0
field = np.sqrt(2 * q_e * doping * 1e6 * bending / eps)    # V/m
coulomb = 2 * q_e / (4 * np.pi * eps)                      # V m, charge +2 left
barrier = minimize_scalar(lambda r: coulomb / r + field * r,
                          bounds=(1e-9, 2e-7), method="bounded",
                          options={"xatol": 1e-14})
lowering = barrier.fun
assert np.isclose(lowering, 2 * np.sqrt(coulomb * field), rtol=1e-8)
coulomb_factor = np.exp(lowering / kT)

wkb = 4 * np.sqrt(2 * m_light * const.m_e) * (kT * q_e)**1.5
wkb /= 3 * const.hbar * q_e * field
# check the barrier exponent by integrating the decay constant directly
width = kT / field
action = 2 * quad(lambda s: np.sqrt(2 * m_light * const.m_e * kT * q_e
                                   * (1 - s)) / const.hbar, 0, 1)[0] * width
assert np.isclose(action, wkb, rtol=1e-7)
tunnel_factor = 1 + quad(lambda y: np.exp(y - wkb * y**1.5),
                         0, delta / kT, points=[0.1, 1.0], limit=300)[0]

valley_sum = 1 + valley_states / 2 * np.exp(-valley_gap / kT)
a = alpha_np * kT
band_num = quad(lambda y: np.sqrt(y * (1 + a * y)) * (1 + 2 * a * y)
                * np.exp(-y), 0, 60)[0]
band_factor = band_num / quad(lambda y: np.sqrt(y) * np.exp(-y), 0, 60)[0]
hole_C_limit = 0.1 * e_half / hole_emission_per_C

print(f"temperature                        {T:.0f} K")
print(f"thermal energy kT                  {kT*1e3:.3f} meV")
print(f"level depth Delta                  {delta:.2f} eV")
print(f"second-electron level depth        {delta_second:.2f} eV")
print(f"capture coefficient C              {C:.1e} cm3/s")
print(f"electron density-of-states mass    {m_dos:.2f} m_e")
print(f"hole density-of-states mass        {m_hole:.2f} m_e")
print(f"band gap                           {gap:.2f} eV")
print(f"relative permittivity              {eps_r:.1f}")
print(f"doping                             {doping:.1e} cm-3")
print(f"band bending                       {bending:.1f} V")
print(f"Nc                                 {Nc:.4e} cm-3")
print(f"Nv                                 {Nv:.4e} cm-3")
print(f"Fermi level from band edge         {mu:.4f} eV")
print(f"Boltzmann factor exp(-Delta/kT)    {np.exp(-delta/kT):.4e}")
print(f"rate, nondegenerate formula        {e_plain:.2f} 1/s")
print(f"rate, with factor one half         {e_half:.2f} 1/s")
print(f"rate from equilibrium balance      {e_balance:.2f} 1/s")
print(f"emission time, nondegenerate       {1e3/e_plain:.3f} ms")
print(f"emission time, with one half       {1e3/e_half:.3f} ms")
print(f"filling rate C n                   {C*n:.3e} 1/s")
print(f"P1/P0 from Fock space              {P1/P0:.4e}")
print(f"P1/P0 kinetics, with one half      {ratio_half:.4e}")
print(f"P1/P0 kinetics, nondegenerate      {ratio_plain:.4e}")
print(f"P2/P1 from Fock space              {P2/P1:.4f}")
print(f"second-electron emission rate      {e_second:.3e} 1/s")
print(f"half-occupation Fermi level        {mu_half:.5f} eV")
print(f"kT ln 2                            {kT*np.log(2)*1e3:.2f} meV")
print(f"golden rule, spin conserving       {factor_cons:.6f}")
print(f"golden rule, with spin flips       {factor_flip:.6f}")
print(f"golden rule, 40 to 36 meV mode     {factor_soft:.6f}")
print(f"vibrational ratio Z0/Z1, that mode {z_soft:.6f}")
print(f"level shift slope (size)           {gap_slope*1e3:.2f} meV/K")
print(f"apparent Arrhenius energy          {E_apparent:.4f} eV")
print(f"Arrhenius prefactor gain           {prefactor_gain:.2f}")
print(f"peak depletion field               {field*1e-8:.5f} MV/cm")
print(f"Coulomb barrier lowering           {lowering*1e3:.2f} meV")
print(f"distance of barrier top            {barrier.x*1e9:.2f} nm")
print(f"Coulomb factor, easiest direction  {coulomb_factor:.3f}")
print(f"tunnelling mass                    {m_light:.2f} m_e")
print(f"tunnelling, crude WKB overestimate {tunnel_factor:.3f}")
print(f"valley-orbit gap (rough)           {valley_gap:.2f} eV")
print(f"valley-orbit excited states        {valley_states:d}")
print(f"valley-orbit partition factor      {valley_sum:.5f}")
print(f"nonparabolicity (rough)            {alpha_np:.2f} 1/eV")
print(f"nonparabolic Nc factor             {band_factor:.4f}")
print(f"band degeneracy n/Nc               {n/Nc:.2e}")
print(f"hole C for 10 percent hole rate    {hole_C_limit:.2e} cm3/s")
print("all tests passed")
```

Printed output:

```
temperature                        300 K
thermal energy kT                  25.852 meV
level depth Delta                  0.60 eV
second-electron level depth        0.30 eV
capture coefficient C              1.0e-07 cm3/s
electron density-of-states mass    1.08 m_e
hole density-of-states mass        1.10 m_e
band gap                           1.12 eV
relative permittivity              11.7
doping                             1.0e+14 cm-3
band bending                       3.0 V
Nc                                 2.8165e+19 cm-3
Nv                                 2.8951e+19 cm-3
Fermi level from band edge         -0.3244 eV
Boltzmann factor exp(-Delta/kT)    8.3261e-11
rate, nondegenerate formula        234.50 1/s
rate, with factor one half         117.25 1/s
rate from equilibrium balance      117.25 1/s
emission time, nondegenerate       4.264 ms
emission time, with one half       8.529 ms
filling rate C n                   1.000e+07 1/s
P1/P0 from Fock space              8.5286e+04
P1/P0 kinetics, with one half      8.5286e+04
P1/P0 kinetics, nondegenerate      4.2643e+04
P2/P1 from Fock space              0.1946
second-electron emission rate      5.140e+07 1/s
half-occupation Fermi level        -0.61792 eV
kT ln 2                            17.92 meV
golden rule, spin conserving       0.500000
golden rule, with spin flips       0.500000
golden rule, 40 to 36 meV mode     0.477378
vibrational ratio Z0/Z1, that mode 0.954756
level shift slope (size)           0.25 meV/K
apparent Arrhenius energy          0.6750 eV
Arrhenius prefactor gain           18.19
peak depletion field               0.00963 MV/cm
Coulomb barrier lowering           30.80 meV
distance of barrier top            15.99 nm
Coulomb factor, easiest direction  3.291
tunnelling mass                    0.19 m_e
tunnelling, crude WKB overestimate 1.187
valley-orbit gap (rough)           0.20 eV
valley-orbit excited states        10
valley-orbit partition factor      1.00218
nonparabolicity (rough)            0.50 1/eV
nonparabolic Nc factor             1.0490
band degeneracy n/Nc               3.55e-06
hole C for 10 percent hole rate    1.10e-10 cm3/s
all tests passed
```
